# Fitting a hybrid functional to the gap: what about the hole barrier?

## Problem

A metal makes contact with an n-type semiconductor. A semilocal density functional gives a gap $G_0=2.20$ eV and a hole barrier $\Phi_{p0}=1.60$ eV. The target gap is $G=4.80$ eV. To reach it, a fraction $x$ of the semilocal exchange is replaced by nonlocal exchange, and the gap rises linearly by 8.0 eV per unit $x$.

The barriers are $\Phi_p=E_F-E_v$ for holes and $\Phi_n=E_c-E_F$ for electrons, taken at the interface before image-force lowering. Here $E_F$ is the Fermi level, and $E_v$ and $E_c$ are the valence and conduction edges. The gap is the fundamental gap $E_c-E_v$, not an optical onset. The metal Fermi level and the electrostatic step at the interface keep their semilocal values.

(a) Find the fitted fraction $x^*$.

(b) Decide whether the data fix $\Phi_p$ at $x^*$. If they do, give it. If they do not, construct two cases that agree in all the data but differ in $\Phi_p$.

(c) State what the answer means for the electron current at 300 K.

## A tempting solution

The gap must grow by $4.80-2.20=2.60$ eV, so

$$x^*=\frac{2.60}{8.0}=0.325 .$$

The functional is now fully specified, and it reproduces the gap. The correction opens the gap about its middle, so each edge moves by 1.30 eV. Hence

$$\Phi_p=1.60+1.30=2.90\ \text{eV},\qquad \Phi_n=0.60+1.30=1.90\ \text{eV}.$$

The barriers add up to 4.80 eV, as they must, and the problem seems solved.

## Where it fails

The value of $x^*$ is right. The fault is the sentence about the middle of the gap. The fit supplies one equation, for the sum of two edge displacements, and nothing in the data says how that sum is divided. The check $\Phi_n+\Phi_p=G$ cannot expose the error, because any division passes it.

It is true that a specified functional, applied to a specified material, has one valence edge. But that edge has to be calculated; it cannot be inferred from the gap.

## Right solution

**Edge shifts.** Measure the semiconductor levels from its cell-averaged electrostatic potential energy. Write the Hamiltonian as $H(x)=H_0+xX$, where $X$ is nonlocal exchange minus semilocal exchange, built from the fixed semilocal density matrix. For nondegenerate edge states $|v\rangle$ and $|c\rangle$ of $H_0$, first-order perturbation theory gives

$$E_v(x)=E_{v0}+x\langle v|X|v\rangle=E_{v0}-a_vx,$$
$$E_c(x)=E_{c0}+x\langle c|X|c\rangle=E_{c0}+a_cx,$$

with $a_v=-\langle v|X|v\rangle$ and $a_c=\langle c|X|c\rangle$. A positive $a_v$ therefore means that the valence edge moves down. Subtracting the first line from the second gives

$$G(x)=G_0+(a_v+a_c)x,\qquad x^*=\frac{G-G_0}{a_v+a_c}.$$

The given 8.0 eV is $a_v+a_c$, which confirms $x^*=0.325$ for part (a).

**Line-up.** Let $E_F^M$ be the metal Fermi level measured from the metal's own average potential energy. Let $\Delta V$ be that average minus the semiconductor's average, at the contact. On the semiconductor's scale the Fermi level is $E_F^M+\Delta V$, so

$$\Phi_p(x)=E_F^M+\Delta V-E_v(x)=\underbrace{E_F^M+\Delta V-E_{v0}}_{\Phi_{p0}}+a_vx .$$

Inserting $x^*$,

$$\Phi_p=\Phi_{p0}+s\,(G-G_0),\qquad s=\frac{a_v}{a_v+a_c}.$$

The barrier needs the share $s$ of the gap correction taken by the valence edge. Multiplying both slopes by the same positive number changes $x^*$ but leaves $s$, and hence $\Phi_p$, unchanged. The fitted fraction by itself is thus no guide to the barrier.

**Construction.** Start from one case and replace $X$ by $X-c$, where $c$ is a constant energy, in the semiconductor alone. Since $\langle v|v\rangle=\langle c|c\rangle=1$,

$$a_v\to a_v+c,\qquad a_c\to a_c-c .$$

The sum is unchanged. Every semiconductor level moves by $-cx$, so the bulk gap is the same at every $x$, even beyond first order. The metal levels do not move, so the shift is not a mere change of energy zero: it raises $\Phi_p$ by $cx^*$ and lowers $\Phi_n$ by the same amount.

Take case B with $(a_v,a_c)=(4.0,4.0)$ eV and case A with $c=2.0$ eV, which gives $(6.0,2.0)$ eV.

- **Case A:** the valence edge falls by $6.0\times0.325=1.95$ eV and the conduction edge rises by $2.0\times0.325=0.65$ eV. Hence $\Phi_p=3.55$ eV and $\Phi_n=1.25$ eV.
- **Case B:** each edge moves by $4.0\times0.325=1.30$ eV. Hence $\Phi_p=2.90$ eV and $\Phi_n=1.90$ eV.

Both cases have the same starting gap, starting barrier, slope sum, $x^*$ and fitted gap. Their hole barriers differ by $2.0\times0.325=0.65$ eV. This answers part (b): the data do not fix $\Phi_p$. The tempting solution had assumed case B.

**Limits.** If neither slope is negative, then $0\le s\le1$ and

$$1.60\ \text{eV}\le\Phi_p\le4.20\ \text{eV}.$$

At the lower end the conduction edge takes the whole correction; at the upper end the valence edge does, and $\Phi_n$ stays at 0.60 eV. The uncertainty is as large as the gap correction itself. A bulk hybrid calculation of $E_v$ against the average potential removes it, within the fixed-step assumption.

An error $\delta G$ in the target, at fixed $s$ and $\Phi_{p0}$, gives $\delta\Phi_p=s\,\delta G$. For $\delta G=0.20$ eV this is 0.15 eV in case A and 0.10 eV in case B.

**Electron current.** For thermionic emission from a nondegenerate semiconductor, the saturation current varies as $e^{-\Phi_n/k_BT}$. With equal temperature and Richardson constant,

$$\frac{J_A}{J_B}=\exp\frac{\Phi_n^B-\Phi_n^A}{k_BT}=\exp\frac{0.65}{0.0259}\approx8\times10^{10}.$$

This answers part (c): two fits that agree on the gap can disagree on the thermionic saturation current by almost eleven orders of magnitude.

## How good is the linear law?

The operator $X$ also mixes the edge states. Suppose they lie at the same $k$ and mix only with each other, with $m=\langle c|X|v\rangle$. Their Hamiltonian is

$$\begin{pmatrix}E_v(x)&xm^*\\ xm&E_c(x)\end{pmatrix},$$

where $E_v(x)$ and $E_c(x)$ are the linear edges. Its eigenvalues are

$$\frac{E_v(x)+E_c(x)}2\pm\frac12\sqrt{G_{\rm lin}^2+4x^2|m|^2},\qquad G_{\rm lin}=E_c(x)-E_v(x).$$

The gap is the square root. For weak mixing it exceeds $G_{\rm lin}$ by about $2x^2|m|^2/G_{\rm lin}$. The midpoint does not move, so each barrier gains half of this excess.

A model chain tests these statements. Its two-site cell has levels $\mp0.88$ eV and alternating hopping elements $-1.66$ and $-1.00$ eV. Exchange comes from an on-site repulsion of 15.66 eV and half that between neighbours, with semilocal exchange replaced by its uniform average. The repulsion was chosen to give a slope sum of 8.0 eV; the symmetry of the chain then gives case B, and a rigid shift gives case A.

With $|m|=0.866$ eV, the estimated excess is $2(0.325\times0.866)^2/4.80\approx0.033$ eV. Diagonalization gives a gap of 4.833 eV in both cases, in agreement.

Joining this chain to a metallic chain, without charge feedback, allows both barriers to be read from the eigenstates of the whole junction. The hole barriers are 3.567 eV for A and 2.918 eV for B. Each lies about 0.02 eV above the linear result, mostly from the half-excess just derived, and their difference is 0.650 eV.

A larger correction appears if the exchange density matrix is iterated with $x$ while the Hartree potential is held. The chain then reaches 4.80 eV at $x=0.247$. With $c$ still 2.0 eV, the barrier difference becomes $2.0\times0.247=0.49$ eV. Slopes from a fixed density matrix should therefore not be combined with a self-consistent fit.

## When the interface responds

Case A differs from case B by a relative shift $D_0=-0.65$ eV of the semiconductor levels. A real interface may answer with a charge transfer that changes the step. Let the final shift be $D$. In linear response the semiconductor side gains $-\chi D$ electrons, and each added electron raises its levels by $K$. Then

$$D=D_0-K\chi D\quad\Longrightarrow\quad D=S D_0,\qquad S=\frac1{1+K\chi}.$$

In the junction chain, $\chi=0.0374$ electrons/eV. With $K=3.0$ eV per electron the formula gives $S=0.899$, and a direct solution for the full 0.65 eV shift retains 0.902.

For interface states that move with the semiconductor edges, let $D_i$ be their density per area and energy, taken as constant. Let their counter-charge lie in the metal at distance $d$, across a permittivity $\epsilon_i$. Per unit area $\chi=D_i$, and the parallel-plate potential gives $K=e^2d/\epsilon_i$. Take $D_i=2\times10^{13}$ eV$^{-1}$cm$^{-2}=0.2$ eV$^{-1}$nm$^{-2}$, $d=0.5$ nm and $\epsilon_i=2\epsilon_0$. With $e^2/\epsilon_0=18.1$ eV nm,

$$K\chi=\frac{18.1\times0.2\times0.5}{2}\approx0.90,\qquad S\approx0.53 .$$

The difference between the cases falls from 0.65 to 0.34 eV. This estimate concerns the difference; the separate barriers also require the energy at which the interface states are neutral.

## Beside a real contact

The gaps are in the rough regime of Ga$_2$O$_3$, whose gap is near 4.8 eV and is strongly underestimated by semilocal functionals. The slopes are round model values, and A and B are hypothetical responses, not two calculations of this oxide. Nickel and platinum contacts on it have electron barriers of roughly 1 to 1.5 eV, so the 1.90 eV of case B is high by comparison. The fixed interface step is not a safe assumption for a contact with many interface states, as the reduction to 0.34 eV just estimated shows. Holes in Ga$_2$O$_3$ also tend to trap themselves in a lattice distortion. A rough trapping energy of 0.5 eV, taken equal in both cases, lowers the barriers to the trapped-hole level to 3.05 and 2.40 eV but leaves their difference unchanged.

With the difference reduced to 0.34 eV by interface states, the current ratio would fall to about $e^{0.34/0.0259}\approx5\times10^5$. If the interface step and the fixed-density-matrix slopes are kept, image forces and tunnelling together change the earlier current ratio by less than a factor of two, as estimated here at a doping of $10^{17}$ cm$^{-3}$ and zero applied bias. The bulk Fermi level lies 0.093 eV below the conduction edge, more than $3k_BT$, so the electrons are nondegenerate. In the depletion approximation, which neglects mobile electrons in the barrier region, the peak fields are 0.20 and 0.26 MV/cm for A and B, far below a breakdown field of several MV/cm. Image forces lower the electron barriers by 0.090 and 0.101 eV, which reduces the current ratio by about a third. The characteristic tunnelling energy, 0.0035 eV, is well below $k_BT=0.0259$ eV, so tunnelling is confined to energies within a few $k_BT$ of the barrier top. It is not negligible there: through the sharp tip of a barrier without image forces it carries several times the current that passes over the top. Once image forces round the tip, it carries less than the over-barrier current. Since it raises both currents by similar factors, the ratio stays near $5\times10^{10}$. The saturation currents themselves are tiny: with a Richardson constant for an effective mass of 0.28 electron masses, they are about $3\times10^{-15}$ and $4\times10^{-26}$ A/cm$^2$ for A and B before image-force lowering. In a real diode under reverse bias, leakage would hide them, so the ratio describes ideal emission and not a measured reverse current. The numerical output lists the doping, mass and permittivities used here.

## Values computed for the example and the checks

```
semilocal gap, target gap: 2.20, 4.80 eV
semilocal hole, electron barrier: 1.60, 0.60 eV
gap correction: 2.60 eV
A: valence, conduction slope: 6.0, 2.0 eV per unit x
A: fitted x: 0.325; valence share s: 0.75
A: edge shifts down, up: 1.95, 0.65 eV
A: hole, electron barrier: 3.55, 1.25 eV
B: valence, conduction slope: 4.0, 4.0 eV per unit x
B: fitted x: 0.325; valence share s: 0.50
B: edge shifts down, up: 1.30, 1.30 eV
B: hole, electron barrier: 2.90, 1.90 eV
hole barrier difference A-B: 0.65 eV
allowed hole barrier range: 1.60 to 4.20 eV
-- chain tests --
chain levels and bonds: [-0.88  0.88 -1.66 -1.  ] eV
chain on-site repulsion: 15.66 eV
edge mixing element: 0.866 eV per unit x
A: diagonalized bulk gap: 4.8329 eV
A: gap minus linear law: 0.0329 eV
A: junction hole, electron barrier: 3.567, 1.266 eV
B: diagonalized bulk gap: 4.8329 eV
B: gap minus linear law: 0.0329 eV
B: junction hole, electron barrier: 2.918, 1.915 eV
junction semilocal hole barrier: 1.601 eV
junction hole barrier difference: 0.650 eV
charge response: 0.0374 electrons/eV
charging energy K: 3.0 eV/electron
retained fraction, linear formula: 0.899
retained fraction, 0.02 eV shift: 0.899
retained fraction, 0.65 eV shift: 0.902
-- neglected effects, rough inputs --
iterated density matrix: refitted x: 0.247
  barrier difference then: 0.49 eV
interface states: 2.0e+13 /(eV cm2)
dipole thickness: 0.5 nm; permittivity: 2.0
retained fraction S: 0.53
  barrier difference then: 0.34 eV
target gap error: 0.20 eV
  hole barrier error A, B: 0.15, 0.10 eV
hole self-trapping energy: 0.5 eV
  trapped-hole barrier A, B: 3.05, 2.40 eV
temperature: 300 K; kT: 0.0259 eV
doping: 1.0e+17 cm-3; mass: 0.28 m_e
permittivity static, optical: 10.0, 3.6
Nc: 3.72e+18 cm-3; bulk Ec-EF: 0.093 eV
peak field A, B: 0.205, 0.256 MV/cm
image lowering A, B: 0.090, 0.101 eV
tunnelling energy E00: 0.0035 eV
thermionic electron current ratio A/B: 8.31e+10
```
